Wagner's Minimum Solute Content for Sustaining an Exclusive External Oxide Scale

**Result**

An alloy of A and B is covered by an oxide of B alone. The scale thickens parabolically, and the alloy must supply B by diffusion as fast as the scale consumes it. Let N_o be the mole fraction of B in the bulk, N_i its value at the alloy surface under the scale, and D the interdiffusion coefficient. If the surface of the metal recedes by

ξ(t) = 2u√(Dt),

then N_i is constant in time and

(N_o − N_i)/(1 − N_i) = F(u), F(u) = √π u exp(u²) erfc(u). (1)

Here erfc(u) = (2/√π)∫ᵤ^∞ exp(−η²) dη. Since N_i cannot be negative, the assumed rate can be sustained in a thick alloy only if

N_o ≥ N_min = F(u). (2)

This condition concerns a scale that already exists. Whether such a scale forms at all depends also on how fast oxygen enters the alloy and oxidizes B internally, which is not treated here.

**The common model**

The alloy is planar and fills x > ξ(t), with x measured inward from the original surface. Its molar volume V_m and its D are constant. The scale is compact and adherent, dissolves no A, and has composition BOν, with volume V_ox per mole of B. No oxygen enters the alloy.

The thickness X of the scale obeys

dX/dt = k_p/X, hence X² = 2k_p t,

with k_p independent of N_i. Rates are often given instead by the mass w of oxygen taken up per unit area, w² = k_w t. If M_O is the molar mass of O, the scale then holds w/(νM_O) moles of B per unit area.

To relate this amount to the recession, consider the fluxes at the metal surface. With constant molar volume, the fluxes of A and B are opposite in the frame of the distant alloy:

J_B = −(D/V_m) ∂N/∂x, J_A = +(D/V_m) ∂N/∂x.

No A crosses the moving surface, so its flux relative to that surface vanishes:

J_A − (1 − N_i)ξ̇/V_m = 0.

Therefore, at x = ξ,

D ∂N/∂x = (1 − N_i)ξ̇. (3)

The flux of B relative to the surface is

J_B − N_i ξ̇/V_m = −[(1 − N_i)ξ̇ + N_i ξ̇]/V_m = −ξ̇/V_m.

The minus sign means outward, into the scale. Diffusion provides the part 1 − N_i of the demand, and the advancing surface sweeps up the part N_i. Each mole of B consumed moves the surface by V_m per unit area, so

ξ = V_m w/(νM_O) = (V_m/V_ox) X.

Writing ξ² = 2k_c t gives

k_c = ½k_w [V_m/(νM_O)]² = k_p (V_m/V_ox)².

Comparison with ξ = 2u√(Dt) gives 4u²D = 2k_c, or

u = √(k_c/2D) = V_m√k_w/(2νM_O√D). (4)

Thus u compares the recession with the diffusion depth 2√(Dt). Both grow as √t, so their ratio is fixed.

**First derivation: the concentration profile**

Inside the alloy,

∂N/∂t = D ∂²N/∂x², with N = N_o at t = 0 and as x → ∞.

Try a profile that depends on the single variable η = x/(2√(Dt)), N = f(η). The surface then sits at the fixed value η = u. The derivatives are

∂N/∂t = −(η/2t) f′, ∂²N/∂x² = f″/(4Dt).

The diffusion equation becomes f″ = −2η f′, whose integral is

f′ = K exp(−η²).

Integrating from the surface to the bulk fixes the constant K in terms of the composition difference:

N_o − N_i = K ∫ᵤ^∞ exp(−η²) dη = K (√π/2) erfc(u). (5)

The surface balance (3) gives a second relation. Its left side is D f′(u)/(2√(Dt)) = ½K exp(−u²)√(D/t), and its right side is (1 − N_i)u√(D/t), because ξ̇ = u√(D/t). The factor √(D/t) cancels, which is why a constant N_i is possible, and

K = 2u(1 − N_i) exp(u²).

Inserting this in (5) and dividing by 1 − N_i gives (1). The profile itself is

N = N_o − (N_o − N_i) erfc[x/(2√(Dt))]/erfc(u).

Solving (1) for the surface composition,

N_i = (N_o − F)/(1 − F), or 1 − N_i = (1 − N_o)/(1 − F). (6)

If N_o ≥ F, the profile lies between N_i ≥ 0 and N_o everywhere. The construction therefore shows that the supply is sufficient in this model.

**Second derivation: a weighted balance of solute**

The threshold can also be found without the profile. Let m = N_o − N be the local depletion, m_i its surface value, and take the weight

φ(x,t) = exp(−λx − Dλ²t), λ > 0.

It satisfies ∂φ/∂t + D ∂²φ/∂x² = 0. Define the weighted depletion

M(t) = ∫_ξ^∞ m φ dx.

Its time derivative has a term from the moving lower limit and two from the integrand:

dM/dt = −ξ̇ m_i φ_i + ∫_ξ^∞ (D φ ∂²m/∂x² + m ∂φ/∂t) dx,

where φ_i(t) = φ(ξ(t),t). Integrate the first integrand by parts twice. The remaining volume integral contains m(D ∂²φ/∂x² + ∂φ/∂t), which is zero. The contributions at infinity vanish, and those at the surface are

−D φ_i ∂m/∂x + D m_i ∂φ/∂x = (1 − N_i)ξ̇ φ_i − λD m_i φ_i.

Here (3) was used with ∂m/∂x = −∂N/∂x, and ∂φ/∂x = −λφ. Since 1 − N_i − m_i = 1 − N_o,

dM/dt = φ_i [(1 − N_o)ξ̇ − λD m_i].

Now integrate over all time. M is zero at the start because nothing is depleted, and it tends to zero at late times because the weight decays while m stays bounded. Multiplying the result by λ gives

(1 − N_o) B = Dλ² ∫₀^∞ φ_i m_i dt, B = λ ∫₀^∞ φ_i ξ̇ dt. (7)

A companion relation follows from the weight alone. As −dφ_i/dt = (λξ̇ + Dλ²)φ_i, and φ_i falls from 1 to 0,

B + Dλ² ∫₀^∞ φ_i dt = 1. (8)

If the surface is never overdrawn, N_i ≥ 0 and m_i ≤ N_o at all times. Equations (7) and (8) then give

(1 − N_o)B ≤ N_o(1 − B), hence N_o ≥ B. (9)

So far the recession law has not been specified. For ξ = 2u√(Dt), put s = λ√(Dt). Then λξ̇ dt = 2u ds and φ_i = exp(−2us − s²), so that

B = 2u ∫₀^∞ exp(−s² − 2us) ds.

With η = u + s the exponent is u² − η², and

B = 2u exp(u²) ∫ᵤ^∞ exp(−η²) dη = √π u exp(u²) erfc(u) = F(u).

The value no longer depends on λ, and (9) is the threshold (2). For a constant N_i, (7) becomes (1 − N_o)F = (N_o − N_i)(1 − F). Collecting the terms in F gives F(1 − N_i) = N_o − N_i, which is (1) again.

**What each derivation assumes**

Both use constant D and V_m, a semi-infinite alloy, the balance (3) and an oxide free of A. They differ in what they take for granted about the solution.

The first assumes a profile in the one variable η. That form fits because parabolic recession and diffusion share the same time dependence and the alloy offers no length of its own. It yields the full composition profile and shows that N_o ≥ F suffices. Taken alone, it does not exclude a surface composition that varies in time.

The second assumes no profile and no constant N_i. It shows that N_o ≥ F is necessary for any surface history with N_i ≥ 0, but it does not construct a solution. The two together make F(u) the threshold from both sides. Constancy of N_i enters the second route only when the full relation (1) is wanted.

The second route also covers other recession laws. Suppose ξ̇ never falls below some speed v > 0. Then ξ ≥ vt, and (8) gives

1 − B ≤ Dλ² ∫₀^∞ exp[−(λv + Dλ²)t] dt = Dλ/(v + Dλ).

As λ → 0 the right side vanishes and B → 1. By (9), no alloy with N_o < 1 can then keep its surface supplied for ever. A threshold below 1 thus requires a recession speed with no positive lower limit, a condition that parabolic growth meets.

**Limits of the threshold**

Putting p = 2us in the integral for F gives

F(u) = ∫₀^∞ exp(−p − p²/4u²) dp.

The integrand rises with u at every p > 0 and stays below exp(−p). Hence F rises steadily from 0 to 1, and each growth rate has one threshold.

For small u, exp(u²) = 1 + u² + … and erfc(u) = 1 − 2u/√π + …, so

F = √π u − 2u² + √π u³ − …

The first term, with (4), is the familiar explicit estimate

N_min ≈ [V_m/(2νM_O)] √(πk_w/D).

It is what a stationary surface held at N_i = 0 would require: the flux D N_o/√(πDt) is set equal to ξ̇ = u√(D/t). The true surface advances into alloy that is less depleted, which steepens the gradient and lowers the requirement.

For large u, expand the second factor in the integral, exp(−p²/4u²) ≈ 1 − p²/4u². Since ∫₀^∞ p² exp(−p) dp = 2,

F ≈ 1 − 1/(2u²).

When the surface recedes much faster than B diffuses, the alloy must be nearly pure B.

The oxide also needs a small equilibrium fraction N_eq of B at the surface. Requiring N_i ≥ N_eq in (6) changes the threshold to

N_o ≥ F + (1 − F)N_eq.

**Example: chromia on nickel-chromium at 1000 °C**

Take rough typical values k_w = 3.0 × 10⁻¹² g² cm⁻⁴ s⁻¹, D = 1.0 × 10⁻¹¹ cm²/s, V_m = 6.7 cm³/mol and V_ox = 14.5 cm³ per mole of Cr. For Cr₂O₃, ν = 1.5. Equation (4) gives

u = 6.7 × √(3.0 × 10⁻¹²)/(2 × 1.5 × 15.999 × √(1.0 × 10⁻¹¹)) = 0.0765.

The threshold is F(u) = 12.5 at.%, or 11.2 wt.% Cr. The leading estimate √π u gives 13.6 at.%, which is 8.8 % above the full value.

For an alloy with 22 at.% Cr (20 wt.%), (6) gives

N_i = (0.220 − 0.1246)/(1 − 0.1246) = 0.109.

The surface therefore keeps about half the bulk chromium content. A numerical solution of the diffusion equation, given the consumption rate but not the surface composition, also returns 10.9 at.%.

After 1000 h the mass gain is 3.3 mg/cm², the scale is 20 µm thick, and the metal has receded by 9.2 µm. The diffusion depth 2√(Dt) is 120 µm. Within the model these lengths continue to grow while N_i stays the same.

**Below the threshold, and after loss of the scale**

With 10 at.% Cr and the same k_w, (6) gives N_i = −2.8 at.%, and the numerical solution agrees. The negative value means that the assumed growth is impossible. Exclusive parabolic growth could proceed at most at the u for which F(u) = 0.10, namely u = 0.0603. Since k_w varies as u²,

k_w ≤ 3.0 × 10⁻¹² × (0.0603/0.0765)² = 1.9 × 10⁻¹² g² cm⁻⁴ s⁻¹.

If the oxidant demands more, nickel must oxidize too or the growth law must change. The model does not decide which.

Next suppose that the whole scale is lost and regrows with the original k_p. At first the new depletion zone is much thinner than the old one, so the old surface value N_i acts as its bulk composition. Applying (6) twice,

1 − N_i′ = (1 − N_i)/(1 − F) = (1 − N_o)/(1 − F)².

The requirement N_i′ ≥ 0 gives

N_o ≥ 1 − (1 − F)² = 2F − F².

For the example this is 23.4 at.%. The 22 at.% alloy can sustain its first scale but cannot supply an immediate regrowth at the same rate: the formula gives N_i′ = −1.78 at.%. The numerical solution gives −1.74 at.% when the regrowth has lasted 2.5 × 10⁻⁵ of the first exposure. The shortfall belongs to the start of regrowth: as the new depletion zone spreads into richer alloy, the formal surface value rises again. The result holds for complete loss and immediate parabolic regrowth. Time at temperature without consumption would let chromium diffuse back to the surface.

**What the model leaves out**

*Composition-dependent diffusion.* Let D equal its stated value at 22 at.% Cr and vary exponentially with N. If it is half as large at a chromium-free surface, the threshold becomes 15.6 at.%; if twice as large, 9.5 at.%. These values come from integrating the diffusion equation in η outward from an exhausted surface. These shifts are larger than those found below for grain boundaries and temperature. In the numerical output, "bulk D" in the two lines for this case means D at 22 at.% Cr, not D at the threshold composition.

*Grain boundaries.* For cubic grains of size 50 µm, two of the three sets of faces lie along the flux. With a boundary width of 0.5 nm and boundary diffusion 10⁴ times faster than in the lattice, the effective D rises by the factor

1 + 2 × (0.5 nm/50 µm) × 10⁴ = 1.20.

With this averaged D the threshold would be 11.5 at.%. The averaging needs a diffusion depth well above the grain size, which is only roughly met after 1000 h. Early in the exposure (2√(Dt) is 12 µm at 10 h) the surface over the grain centres is fed by the lattice alone. The lower figure therefore does not relax the requirement for sustaining the scale from the start.

*Temperature.* By (4), u² varies as k_w/D. With rough activation energies of 250 kJ/mol for k_w and 270 kJ/mol for D, the threshold is 13.4 at.% at 900 °C and 11.7 at.% at 1100 °C. The change is small because the two energies nearly cancel.

*Equilibrium floor.* If the mixed oxide NiCr₂O₄ is ignored, nickel oxide can coexist with chromia when Cr + (3/2)NiO → ½Cr₂O₃ + (3/2)Ni is at equilibrium. For a rough free-energy release of 200 kJ per mole of Cr, an ideal alloy and unit nickel activity, N_eq = exp(−200 kJ mol⁻¹/RT) = 6 × 10⁻⁹. It does not affect the threshold at the precision used here.

*Evaporation.* A rough chromia loss of 10⁻¹⁰ g cm⁻² s⁻¹ corresponds to a metal recession of 8.8 × 10⁻¹² cm/s. This is 6.9 % of the parabolic speed, 1.27 × 10⁻¹⁰ cm/s, at 1000 h. The parabolic speed falls as 1/√t, so the share grows. With steady evaporation at speed v in metal-equivalent terms, the scale approaches a limiting thickness and the recession never becomes slower than v. The bound found from (8) then applies, and the surface of a semi-infinite alloy is eventually exhausted at any N_o < 1. For the 22 at.% alloy and the evaporation rate above, this takes more than a century and a depletion zone several millimetres deep, so it is a statement about the long-time limit and not a practical life. The model scale would by then be nearly 0.3 mm thick, which a real scale is unlikely to reach without cracking or spalling. At fixed k_w and D the time varies as 1/v², so a tenfold faster evaporation shortens it a hundredfold, to the order of a year or two. In thin metal the finite reserve runs out sooner.

*Finite thickness.* A 0.1 mm foil oxidized on both faces has only 50 µm of metal behind each surface, less than the diffusion depth at 1000 h. The numerical solution with no flux across the midplane reaches an exhausted surface after about 1290 h, although 22 at.% is well above the threshold. The mean chromium content is then 1.5 at.%. If all the chromium could be used, the time would be about 1440 h. In thin metal the total reserve therefore sets the life, and (2) alone is not a design rule.

**Comparison with real alloys**

The chosen bulk composition is that of a common chromia-forming nickel-chromium alloy, and the kinetic values lie in the usual rough range. Measured growth constants for chromia scatter widely with minor additions, surface preparation and atmosphere. A tenfold smaller k_w would divide u by √10 and bring the threshold to about 4 at.%. Practical nickel-chromium alloys meant to form chromia commonly contain roughly 20 wt.% Cr, well above the calculated 11 wt.%. The two figures answer different questions, since a working alloy must also establish its scale, survive scale damage and hold a reserve. The assumption most directly broken in thermal cycling is adherence. A single complete loss followed by immediate regrowth moves the requirement from 12.5 to 23.4 at.%; repeated losses are not treated here. The remaining values are listed in the numerical output below.

Calculated quantities

```
Temperature: 1000 deg C
Gravimetric constant k_w: 3.0e-12 g^2 cm^-4 s^-1
Interdiffusion coefficient D: 1.0e-11 cm^2/s
Alloy molar volume: 6.7 cm^3/mol
Oxide volume per mol Cr: 14.5 cm^3/mol
O atoms per Cr atom: 1.5; molar mass of O: 15.999 g/mol
Molar masses Cr, Ni: 51.996, 58.693 g/mol
Bulk Cr: 22.0 at.%, 20.0 wt.%
Thickness constant k_p: 5.476e-13 cm^2/s
Recession constant k_c: 1.169e-13 cm^2/s
Recession parameter u: 0.07646
Minimum bulk Cr F(u): 12.46 at.%
Minimum bulk Cr: 11.20 wt.%
Small-u estimate sqrt(pi)u: 13.55 at.%
Small-u overestimate: 8.8 %
Surface Cr, formula: 10.90 at.%
Surface Cr, diffusion solver: 10.90 at.%
Exposure: 1000 h; mass gain: 3.29 mg/cm^2
Scale thickness: 19.9 um
Metal recession: 9.17 um
Depletion depth 2sqrt(Dt): 120 um
Lean alloy bulk Cr: 10.0 at.%
Lean alloy formal surface Cr: -2.81 at.%
Lean alloy solver surface Cr: -2.81 at.%
Lean alloy limiting u: 0.06031
Lean alloy limiting k_w: 1.87e-12 g^2 cm^-4 s^-1
Minimum Cr to regrow lost scale: 23.36 at.%
Formal surface Cr on regrowth: -1.78 at.%
Solver surface Cr on regrowth: -1.74 at.%
Minimum Cr, surface D half of bulk D: 15.65 at.%
Minimum Cr, surface D twice bulk D: 9.49 at.%
Boundary width: 0.5 nm; grain: 50 um
Boundary/lattice diffusivity ratio: 1e+04
Effective D factor: 1.20
Minimum Cr with grain boundaries: 11.45 at.%
Activation energy of k_w: 250 kJ/mol
Activation energy of D: 270 kJ/mol
Minimum Cr at 900 deg C: 13.41 at.%
Minimum Cr at 1100 deg C: 11.69 at.%
NiO/Cr exchange energy: 200 kJ/mol Cr
Equilibrium Cr mole fraction floor: 6.2e-09
Chromia evaporation: 1.0e-10 g cm^-2 s^-1
Evaporation metal-equivalent speed: 8.82e-12 cm/s
Parabolic recession speed at 1000 h: 1.27e-10 cm/s
Evaporation/parabolic: 6.9 %
Foil thickness: 0.1 mm
Foil time to surface exhaustion: 1287 h
Foil mean Cr at that time: 1.49 at.%
Foil time if all Cr were usable: 1437 h
```
